**Iterated perturbation theory for the half-filled Hubbard model on the Bethe lattice: exact limits and hysteresis**

The program solves the paramagnetic DMFT equations on the Bethe lattice of infinite coordination with Σ(τ) = U²G₀(τ)³, where G₀⁻¹ = iħω − Δ, Δ = t²G, D = 2t is the energy unit, and g, σ are the imaginary parts of G and Σ at Matsubara frequencies. Against exact diagonalization of an impurity with two bath levels it asserts that Σ is even in U, that the IPT error scales as U⁴ at weak coupling and as V⁴ at weak hybridization V, that IPT is exact at V = 0, that the first-order term is 3U²Δ/(4(iħω)²), that the tail is U²/(4iħω), and that the Galitskii–Migdal formula gives the double occupancy d. It also asserts the Majorana operator identities of the atom, the agreement of the sine-transform self-energy with a triple spectral quadrature, grid convergence, and the equality of the measured convergence rate with the leading Jacobian eigenvalue in the metal. Each fold found by Newton continuation is asserted to lie in the bracket of the U sweeps, with two solutions stable under iteration 0.002D inside the window and one 0.002D outside, and two stable solutions are required at 0.95T_c and one at 1.05T_c. The output gives U_c1 = 2.575D and U_c2 = 2.994D at k_BT = 0.02D, a window that narrows with T and closes at k_BT_c = 0.0469D, U = 2.46D; these are IPT values, and IPT misses the exact σ(ω₀) of the small impurity model by 13% at U = 3D, V = 0.5D. The pole weight w of G₀ in the insulator matches the root of w²(1 − w) = D²/U², and U_c1 at k_BT = 0.005D lies between 2.595D and 2.597D, just under the T = 0 bound (3√3/2)D = 2.598D. Conversions to kelvin and eV use the model parameter D = 1.0×10⁻¹⁹ J.

## Verification by program

```python
"""Iterated perturbation theory (IPT), half-filled Hubbard model, Bethe lattice z->inf.
Under test: Sigma(tau)=U^2 G0(tau)^3 is exact through U^3, exact in the atomic limit and
to first order in the hybridization Delta, has the exact 1/(i w) tail; self-consistent
IPT has two stable solutions for Uc1(T)<U<Uc2(T) below Tc; the T=0 gapped insulator obeys
p^2(1-p)=D^2/U^2 (p: pole weight of G0).
Symbols: D=2t half bandwidth (energy unit); T means k_B T/D; w means hbar*omega_n/D;
tau in hbar/D; G=i*g, G0=i*g0 (unit 1/D), Sigma=i*sig (unit D, Hartree term removed);
c=g at the first Matsubara frequency; d double occupancy; phi one DMFT iteration."""
import numpy as np
from scipy.fft import dst
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import k as kB, hbar, e as qe
T2 = 0.25

class Grid:
    def __init__(s, T, N):
        s.T, s.N, s.b = T, N, 1/T
        s.w = (2*np.arange(N)+1)*np.pi*T
        s.h = s.b/(2*N)
        s.tau = (np.arange(N)+0.5)*s.h
        s.cache = {}

def pair(a, tau, b):  # tau form of equal poles at +a and -a, total weight 1
    return -(np.exp(-a*tau)+np.exp(-a*(b-tau)))/(2*(1+np.exp(-a*b)))

def sigma2(gr, g0, m2):  # Im transform of G0(tau)^3; m2 = second moment of G0
    if m2 not in gr.cache:
        a = np.sqrt(m2)
        gr.cache[m2] = (gr.w/(gr.w**2+m2), pair(a, gr.tau, gr.b), a*np.tanh(a*gr.b/2)/2)
    pw, pt, ps = gr.cache[m2]
    r = g0+pw
    Gt = dst(r, type=4)*gr.T+pt
    a2 = 3*m2+24*(2*gr.T*np.sum(gr.w*r, axis=-1, keepdims=True)+ps)**2
    rest = Gt*Gt*Gt-pair(np.sqrt(a2), gr.tau, gr.b)/4
    return gr.h*dst(rest, type=4)-gr.w/(4*(gr.w**2+a2)), a2

hilbert = lambda x: -2/(x+np.sqrt(x*x+1))
weiss = lambda gr, g: -1/(gr.w-T2*g)
phi = lambda gr, g, U: hilbert(gr.w-U*U*sigma2(gr, weiss(gr, g), T2)[0])
free = lambda gr: hilbert(gr.w)
atom = lambda gr, U: -gr.w/(gr.w**2+U*U/4)

def solve(gr, U, g, tol=1e-10, rate=False):
    old = 1.0
    for it in range(60000):
        gn = phi(gr, g, U); res = np.max(np.abs(gn-g)); g = gn
        if res < tol:
            return (g, res/old, it+1) if rate else g
        old = res
    raise RuntimeError("no convergence")

def jac(gr, g, U, eps=1e-7):
    out = phi(gr, np.vstack([g, g+eps*np.eye(gr.N)]), U)
    return out[0], (out[1:]-out[0]).T/eps, (phi(gr, g, U+eps)-out[0])/eps

def newton(gr, c, g, U):  # fixed point with g[0]=c; returns g, U, tangent d(g,U)/dc
    N = gr.N; last = np.zeros(N+1); last[N] = 1
    for _ in range(40):
        f, J, fU = jac(gr, g, U)
        A = np.zeros((N+1, N+1)); A[:N, :N] = J-np.eye(N); A[:N, N] = fU; A[N, 0] = 1
        res = np.append(f-g, g[0]-c)
        if np.max(np.abs(res)) < 1e-10:
            return g, U, np.linalg.solve(A, last)
        dx = np.linalg.solve(A, -res); g = g+dx[:N]; U = U+dx[N]
    raise RuntimeError("Newton failed")

def move(gr, st, c):
    dc = c-st[0][0]
    return newton(gr, c, st[0]+dc*st[2][:-1], st[1]+dc*st[2][-1])

def fold(gr, g, U, gprev):
    dc = (g[0]-gprev[0])/4; st = newton(gr, g[0], g, U)
    for _ in range(200):
        nx = move(gr, st, st[0][0]+dc)
        if nx[2][-1] < 0: break
        st = nx
    ca, cb = sorted((st[0][0], nx[0][0]))
    c = brentq(lambda x: move(gr, st, x)[2][-1], ca, cb, xtol=1e-8)
    return move(gr, st, c), dc

def docc(gr, U, sig, g, b2):
    b = np.sqrt(b2)
    s = 2*gr.T*np.sum(sig*g-U*U/4/(gr.w**2+b2))+U*U/4*np.tanh(gr.b*b/2)/(2*b)
    return 0.25-s/U

def obs(gr, g, U):
    s, a2 = sigma2(gr, weiss(gr, g), T2); sig = U*U*s
    return sig[0], 1/(1-sig[0]/gr.w[0]), docc(gr, U, sig, g, a2[0]+T2+U*U/4)

def g0_mid(gr, g):
    r = weiss(gr, g)+gr.w/(gr.w**2+T2)
    return 2*gr.T*np.sum(r*(-1.0)**np.arange(gr.N))+pair(0.5, gr.b/2, gr.b)
lead = lambda gr, g, U: np.max(np.linalg.eigvals(jac(gr, g, U)[1]).real)

# Bethe lattice: tree recursion, semicircle quadrature, closed form
z, x, gc = 1e6, 0.3, 0j
for _ in range(300): gc = 1/(1j*x-(z-1)/z*T2*gc)
gq = quad(lambda e: -2/np.pi*np.sqrt(1-e*e)*x/(x*x+e*e), -1, 1, epsabs=1e-12)[0]
assert abs((1/(1j*x-T2*gc)).imag-gq) < 1e-5 and abs(gq-hilbert(x)) < 1e-9
print(f"Im G at zeta=0.3i D: quadrature {gq:.6f}, closed form {hilbert(x):.6f} 1/D")

# second-order self-energy from the spectral triple integral, T=0.1
gr = Grid(0.1, 256); M = 40; th = np.arange(1, M+1)*np.pi/(M+1)
en, wt = np.cos(th), 2/(M+1)*np.sin(th)**2; f = 1/(np.exp(gr.b*en)+1)
o3 = lambda a, b, c: a[:, None, None]*b[None, :, None]*c[None, None, :]
num = o3(wt, wt, wt)*(o3(1-f, 1-f, f)+o3(f, f, 1-f))
den = en[None, None, :]-en[:, None, None]-en[None, :, None]
sq = np.array([np.sum(num/(1j*w+den)).imag for w in gr.w[:5]])
sf = sigma2(gr, free(gr), T2)[0][:5]
assert np.max(np.abs(sq-sf)) < 1e-8
print(f"T=0.1 sig(w0)/U^2: triple integral {sq[0]:.8f}, sine transform {sf[0]:.8f} 1/D")
err = [abs(obs(gr, solve(gr, U, free(gr), 1e-13), U)[0]-U*U*sq[0]) for U in (0.2, 0.1)]
p = np.log2(err[0]/err[1]); assert abs(p-4) < 0.1
print(f"lattice |sig - U^2 term|, U=0.2,0.1: {err[0]:.3e}, {err[1]:.3e} D, exponent {p:.3f}")

# exact diagonalization: impurity + bath levels at +-0.5 D, hybridization V each
def mode(k):
    m = np.eye(1)
    for j in range(6):
        m = np.kron(m, np.diag([1., -1.]) if j < k else np.array([[0., 1.], [0., 0.]]) if j == k else np.eye(2))
    return m
cs = [mode(k) for k in range(6)]; ns = [c.T@c for c in cs]; I = np.eye(64)
def ed(gr, U, V, eb=0.5):
    H = U*(ns[0]-I/2)@(ns[3]-I/2)
    for o in (0, 3):
        for j, e in ((1, eb), (2, -eb)):
            H = H+e*ns[o+j]+V*(cs[o].T@cs[o+j]+cs[o+j].T@cs[o])
    E, P = np.linalg.eigh(H); bw = np.exp(-gr.b*(E-E[0])); bw /= bw.sum()
    W = (P.T@cs[0]@P)**2*(bw[:, None]+bw[None, :]); k = W > 1e-17
    G = (W[k]/(1j*gr.w[:, None]+(E[:, None]-E[None, :])[k])).sum(1)
    assert np.max(np.abs(G.real)) < 1e-10
    g0 = -1/(gr.w+2*V*V*gr.w/(gr.w**2+eb*eb))
    return G.imag, g0, 1/G.imag-1/g0, bw@np.diag(P.T@ns[0]@ns[3]@P)
def ipt_vs_ed(U, V):
    g, g0, sig, _ = ed(gr, U, V); s = U*U*sigma2(gr, g0, 2*V*V)[0]
    return np.max(np.abs(s-sig)[:5]), np.max(np.abs(1/(1/g0+s)-g)[:5]), s[0], sig[0]
assert np.max(np.abs(ed(gr, 2., .5)[2]-ed(gr, -2., .5)[2])[:20]) < 1e-10
a, b = ipt_vs_ed(0.1, .5), ipt_vs_ed(0.05, .5); p = np.log2(a[0]/b[0])
assert abs(p-4) < 0.1 and a[0] < 0.01*abs(a[3])
print(f"ED T=0.1 V=0.5: sig error U=0.1,0.05: {a[0]:.3e}, {b[0]:.3e} D, exponent {p:.3f}")
c0 = ipt_vs_ed(3., 0.); assert c0[1] < 1e-12 and c0[0] < 1e-10
print(f"ED U=3 V=0: sig(w0) IPT {c0[2]:.6f}, exact {c0[3]:.6f} D")
# Majorana form of the atom: H=(U/4) i gamma1 eta, gamma_a=eta*s_a, s_a conserved
gam = [cs[0]+cs[0].T, (cs[0]-cs[0].T)/1j, cs[3]+cs[3].T, (cs[3]-cs[3].T)/1j]
eta = 1j*gam[1]@gam[2]@gam[3]; Hat = (ns[0]-I/2)@(ns[3]-I/2)
assert np.allclose(Hat, 0.25j*gam[0]@eta) and np.allclose(eta@eta, I)
assert np.allclose(gam[0]@eta+eta@gam[0], 0) and np.allclose(eta, eta.conj().T)
for ga in gam[1:]:
    sa = eta@ga
    assert np.allclose(sa@sa, I) and np.allclose(eta@sa, ga) and np.allclose(sa, sa.conj().T)
    assert all(np.allclose(sa@o-o@sa, 0) for o in (gam[0], eta, Hat))
# coefficient k in dSigma = k U^2 Delta/(4 (i w)^2), from ED alone, V=0.01
for Tt in (0.1, 1.0):
    gt = Grid(Tt, 3); _, g0, sig, _ = ed(gt, 3., .01); imdelta = gt.w+1/g0
    kk = (sig-ed(gt, 3., 0.)[2])/(-9*imdelta/(4*gt.w**2))
    assert np.max(np.abs(kk-3)) < 0.03
    print(f"ED U=3 V=0.01 T={Tt}: first-order coefficient at w0,w1,w2 {kk[0]:.4f} {kk[1]:.4f} {kk[2]:.4f}")
a, b = ipt_vs_ed(3., .04), ipt_vs_ed(3., .02); p = np.log2(a[1]/b[1])
print(f"ED U=3 T=0.1: g error V=0.04,0.02: {a[1]:.3e}, {b[1]:.3e} 1/D, exponent {p:.3f}")
assert abs(p-4) < 0.1
bold = 9*sigma2(gr, atom(gr, 3.), 2.25)[0][0]; assert abs(bold/c0[3]-1) > 0.5
print(f"atom U=3: U^2 G^3 with the full G gives sig(w0) {bold:.6f} D")
m = ipt_vs_ed(3., .5)
print(f"ED U=3 V=0.5: sig(w0) IPT {m[2]:.5f}, exact {m[3]:.5f} D")
assert abs(m[2]/m[3]-1) > 1e-3
gl = Grid(0.1, 3000); g, g0, sig, dex = ed(gl, 3., .5); dg = docc(gl, 3., sig, g, 1.)
assert abs(dg-dex) < 1e-7 and abs(gl.w[500]*sig[500]/(-2.25)-1) < 1e-3
print(f"ED U=3 V=0.5: d direct {dex:.7f}, from Sigma*G {dg:.7f}; w*sig tail {gl.w[500]*sig[500]:.4f} D^2")

# worked example
D = 1.0e-19; U = 2.7; gr = Grid(0.02, 128)
print(f"D = {D:.1e} J = {D/qe:.4f} eV; D/kB = {D/kB:.1f} K; hbar/D = {hbar/D:.4e} s")
print(f"example U=2.7 D, kT=0.02 D: T = {0.02*D/kB:.2f} K, hbar*beta = {hbar/(0.02*D):.4e} s")
print(f"hbar*omega_0 = {gr.w[0]:.6f} D, N = {gr.N}, hbar*omega_max = {gr.w[-1]:.2f} D")
g = free(gr)
print(f"iteration 1: g(w0) {g[0]:.5f}, g0(w0) {weiss(gr, g)[0]:.5f} 1/D, G0(beta/2) {g0_mid(gr, g):.5f}")
print(f"iteration 1: sig(w0) {obs(gr, g, U)[0]:.5f} D, new g(w0) {phi(gr, g, U)[0]:.5f} 1/D")
fine = Grid(0.02, 512); sol = []
for name, s0, s1 in (("metal", free(gr), free(fine)), ("insul", atom(gr, U), atom(fine, U))):
    g, rt, n = solve(gr, U, s0, 1e-9, True); sg, Z, d = obs(gr, g, U); sol.append(g)
    assert abs(g[0]-solve(fine, U, s1)[0]) < 2e-5
    print(f"{name}: {n} iter, g(w0) {g[0]:.5f} 1/D, sig(w0) {sg:.5f} D, Z_est {Z:.5f}, d {d:.5f}")
    if name == "metal":
        lam = lead(gr, g, U)
        print(f"metal: measured rate {rt:.4f}, leading eigenvalue {lam:.4f}")
        assert abs(lam-rt) < 2e-3
assert abs(sol[0][0]-sol[1][0]) > 0.1

# hysteresis map
res = {}; dl = 0.002
for T, N, lo, hi, st in ((.01, 256, 2.2, 3.4, .04), (.02, 128, 2.2, 3.2, .04), (.03, 128, 2.2, 3.0, .04),
                         (.04, 64, 2.3, 2.7, .01), (.06, 64, 2.1, 2.9, .04)):
    gr = Grid(T, N); Us = lo+st*np.arange(round((hi-lo)/st)+1); up, dn = [], []
    g = free(gr)
    for U in Us: g = solve(gr, U, g); up.append(g)
    g = atom(gr, Us[-1])
    for U in Us[::-1]: g = solve(gr, U, g); dn.insert(0, g)
    gap = np.array([abs(a[0]-b[0]) for a, b in zip(up, dn)]); idx = np.where(gap > 1e-5)[0]
    if T == .06:
        assert gap.max() < 1e-6
        print(f"kT=0.06 D ({T*D/kB:.1f} K): no hysteresis, max |g_up-g_down| {gap.max():.1e} 1/D"); continue
    j, i = idx[0], idx[-1]; assert j > 0 and i < len(Us)-1 and len(idx) == i-j+1
    (f2, dc2), (f1, dc1) = fold(gr, up[i], Us[i], up[i-1]), fold(gr, dn[j], Us[j], dn[j+1])
    U1, U2 = f1[1], f2[1]; res[T] = (U1, U2)
    print(f"kT={T} D ({T*D/kB:.1f} K): Uc1 {U1:.4f} D = {U1*D/qe:.4f} eV, Uc2 {U2:.4f} D = {U2*D/qe:.4f} eV")
    assert Us[j-1] < U1 <= Us[j] and Us[i] <= U2 < Us[i+1]
    for Uc, sgn, met, ins in ((U2, 1, up[i-1], dn[i+1]), (U1, -1, up[j-1], dn[j+1])):
        two = lambda u: abs(solve(gr, u, met)[0]-solve(gr, u, ins)[0])
        assert two(Uc-sgn*dl) > 1e-2 and two(Uc+sgn*dl) < 1e-6
    if T == .02:
        ls = [lead(gr, *move(gr, f2, f2[0][0]+s*dc2)[:2]) for s in (-1, 0, 1)]
        assert ls[0] < 1 < ls[2] and abs(ls[1]-1) < 1e-3
        print(f"  eigenvalue before/at/past Uc2 fold: {ls[0]:.4f} {ls[1]:.4f} {ls[2]:.4f}")
        print(f"  g(w0) at folds: Uc1 {f1[0][0]:.4f}, Uc2 {f2[0][0]:.4f} 1/D")
        for q in range(1, len(Us), 3):
            print(f"  U {Us[q]:.2f} D: g up {up[q][0]:.4f} down {dn[q][0]:.4f} 1/D;"
                  f" d up {obs(gr, up[q], Us[q])[2]:.4f} down {obs(gr, dn[q], Us[q])[2]:.4f}")
Ts = sorted(res)
assert np.all(np.diff([res[T][1]-res[T][0] for T in Ts]) < 0) and np.all(np.diff([res[T][1] for T in Ts]) < 0)

# critical end point
def min_slope(T):
    gr = Grid(T, 64); ga = solve(gr, 2.8, atom(gr, 2.8)); gb = solve(gr, 2.2, free(gr))
    sts = [newton(gr, ga[0], ga, 2.8)]
    for c in np.linspace(ga[0], gb[0], 25)[1:]: sts.append(move(gr, sts[-1], c))
    q = min(max(int(np.argmin([s[2][-1] for s in sts])), 1), 23)
    r = minimize_scalar(lambda c: move(gr, sts[q], c)[2][-1], method="bounded",
                        bounds=(sts[q+1][0][0], sts[q-1][0][0]), options={"xatol": 1e-4})
    return r.fun, move(gr, sts[q], r.x)[1]
Tc = brentq(lambda T: min_slope(T)[0], 0.04, 0.06, xtol=1e-6); Uc = min_slope(Tc)[1]
print(f"end point: kTc {Tc:.5f} D = {Tc*D/kB:.1f} K, U {Uc:.4f} D = {Uc*D/qe:.4f} eV")
for fac in (0.95, 1.05):
    gr = Grid(fac*Tc, 64); u = min_slope(fac*Tc)[1]
    dif = abs(solve(gr, u, free(gr))[0]-solve(gr, u, atom(gr, u))[0])
    print(f"T={fac} Tc, U {u:.4f} D: |g_metal start - g_atom start| {dif:.2e} 1/D")
    assert (dif > 1e-2) if fac < 1 else (dif < 1e-6)

# pole weight of G0 in the insulator and the low-temperature Uc1
gr = Grid(0.01, 256)
for U in (3.0, 3.4):
    pn = -2*g0_mid(gr, solve(gr, U, atom(gr, U))); pc = brentq(lambda y: y*y*(1-y)-1/U**2, 2/3, 1)
    print(f"kT=0.01 U={U} D: pole weight -2G0(beta/2) {pn:.6f}, cubic root {pc:.6f}")
    assert abs(pn-pc) < 2e-5
gr = Grid(0.005, 512); lo, hi = 2.4, 2.8; gi = solve(gr, hi, atom(gr, hi))
assert gi[0] > -0.5 > solve(gr, lo, gi)[0]
for _ in range(8):
    mid = (lo+hi)/2
    if solve(gr, mid, gi, 1e-9)[0] > -0.5: hi = mid
    else: lo = mid
U0 = np.sqrt(27)/2; mid = (lo+hi)/2
print(f"kT=0.005 D ({0.005*D/kB:.1f} K): Uc1 between {lo:.4f} and {hi:.4f} D")
print(f"T=0 bound 3*sqrt(3)/2 = {U0:.4f} D = {U0*D/qe:.4f} eV")
assert abs(mid-U0) < 0.04 and abs(mid-U0) < abs(res[.03][0]-U0)
print("no test failed")
```

Output:

```
Im G at zeta=0.3i D: quadrature -1.488061, closed form -1.488061 1/D
T=0.1 sig(w0)/U^2: triple integral -0.09204992, sine transform -0.09204992 1/D
lattice |sig - U^2 term|, U=0.2,0.1: 1.728e-05, 1.075e-06 D, exponent 4.006
ED T=0.1 V=0.5: sig error U=0.1,0.05: 1.359e-07, 8.494e-09 D, exponent 4.000
ED U=3 V=0: sig(w0) IPT -7.161972, exact -7.161972 D
ED U=3 V=0.01 T=0.1: first-order coefficient at w0,w1,w2 2.9959 2.9990 2.9998
ED U=3 V=0.01 T=1.0: first-order coefficient at w0,w1,w2 2.9999 3.0002 3.0002
ED U=3 T=0.1: g error V=0.04,0.02: 1.340e-05, 8.523e-07 1/D, exponent 3.975
atom U=3: U^2 G^3 with the full G gives sig(w0) -0.034738 D
ED U=3 V=0.5: sig(w0) IPT -0.58349, exact -0.67233 D
ED U=3 V=0.5: d direct 0.0841542, from Sigma*G 0.0841542; w*sig tail -2.2499 D^2
D = 1.0e-19 J = 0.6242 eV; D/kB = 7243.0 K; hbar/D = 1.0546e-15 s
example U=2.7 D, kT=0.02 D: T = 144.86 K, hbar*beta = 5.2729e-14 s
hbar*omega_0 = 0.062832 D, N = 128, hbar*omega_max = 16.02 D
iteration 1: g(w0) -1.87828, g0(w0) -1.87828 1/D, G0(beta/2) -0.03992
iteration 1: sig(w0) -0.14911 D, new g(w0) -1.62054 1/D
metal: 40 iter, g(w0) -1.27855 1/D, sig(w0) -0.39967 D, Z_est 0.13585, d 0.04373
metal: measured rate 0.6116, leading eigenvalue 0.6116
insul: 43 iter, g(w0) -0.07487 1/D, sig(w0) -13.27417 D, Z_est 0.00471, d 0.02106
kT=0.01 D (72.4 K): Uc1 2.5915 D = 1.6175 eV, Uc2 3.2321 D = 2.0173 eV
kT=0.02 D (144.9 K): Uc1 2.5748 D = 1.6070 eV, Uc2 2.9945 D = 1.8690 eV
  eigenvalue before/at/past Uc2 fold: 0.9768 1.0000 1.0241
  g(w0) at folds: Uc1 -0.1341, Uc2 -0.6727 1/D
  U 2.24 D: g up -1.5816 down -1.5816 1/D; d up 0.0734 down 0.0734
  U 2.36 D: g up -1.5256 down -1.5256 1/D; d up 0.0653 down 0.0653
  U 2.48 D: g up -1.4566 down -1.4566 1/D; d up 0.0575 down 0.0575
  U 2.60 D: g up -1.3698 down -0.1031 1/D; d up 0.0499 down 0.0237
  U 2.72 D: g up -1.2576 down -0.0716 1/D; d up 0.0425 down 0.0206
  U 2.84 D: g up -1.1055 down -0.0576 1/D; d up 0.0353 down 0.0184
  U 2.96 D: g up -0.8643 down -0.0485 1/D; d up 0.0278 down 0.0166
  U 3.08 D: g up -0.0420 down -0.0420 1/D; d up 0.0151 down 0.0151
  U 3.20 D: g up -0.0369 down -0.0369 1/D; d up 0.0138 down 0.0138
kT=0.03 D (217.3 K): Uc1 2.5475 D = 1.5900 eV, Uc2 2.7533 D = 1.7185 eV
kT=0.04 D (289.7 K): Uc1 2.5064 D = 1.5644 eV, Uc2 2.5572 D = 1.5961 eV
kT=0.06 D (434.6 K): no hysteresis, max |g_up-g_down| 1.3e-09 1/D
end point: kTc 0.04690 D = 339.7 K, U 2.4632 D = 1.5374 eV
T=0.95 Tc, U 2.4848 D: |g_metal start - g_atom start| 3.50e-01 1/D
T=1.05 Tc, U 2.4418 D: |g_metal start - g_atom start| 8.02e-09 1/D
kT=0.01 U=3.0 D: pole weight -2G0(beta/2) 0.844030, cubic root 0.844030
kT=0.01 U=3.4 D: pole weight -2G0(beta/2) 0.891046, cubic root 0.891046
kT=0.005 D (36.2 K): Uc1 between 2.5953 and 2.5969 D
T=0 bound 3*sqrt(3)/2 = 2.5981 D = 1.6216 eV
no test failed
```
